# Do equal beam-equivalent pressures mean equal atomic fluxes?: a numerical check

```python
# Result under test: an open ionisation gauge in an effusive beam reads
#   P = eta * n * k * T_cal,  with beam density n = J / vbar,
# so J = P * vbar / (eta * k * T_cal),  vbar = sqrt(8 k T / (pi m)).
# P: indicated pressure (beam-equivalent pressure, BEP); J: particle flux
# through a plane normal to the beam; eta: ionisation sensitivity relative to N2;
# T: source temperature; m: particle mass; T_cal: calibration gas temperature.
# Atomic flux = J * (atoms per particle).
# The sensitivities use a rough empirical rule, which is an input here.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k = const.k
torr = const.torr
T_cal = 300.0
bep_torr = 5e-7
bep = bep_torr * torr
source_radius = 0.01
distance = 0.15
detector_radius = 0.015

# name: (mass in u, electrons, atoms, source T in K, collision diameter in m)
beams = {
    "Ga": (69.723, 31, 1, 1200.0, 0.4e-9),
    "Al": (26.982, 13, 1, 1400.0, 0.4e-9),
    "As4": (4 * 74.922, 132, 4, 600.0, 0.7e-9),
    "As2": (2 * 74.922, 66, 2, 1200.0, 0.5e-9),
}


def sensitivity(electrons):
    return 0.6 + 0.4 * electrons / 14.0


def mean_speed(mass, temperature):
    return np.sqrt(8 * k * temperature / (np.pi * mass))


def simulate_beam(mass, temperature, rng, samples=3_000_000):
    """Trace atoms from a Maxwellian cell through a disc orifice.

    Returns the residence time per unit gauge length and per arriving atom,
    and the ratio of gauge density to cell density.
    """
    sigma = np.sqrt(k * temperature / mass)
    vx = sigma * rng.standard_normal(samples)
    vy = sigma * rng.standard_normal(samples)
    vz = np.abs(sigma * rng.standard_normal(samples))
    radius = source_radius * np.sqrt(rng.random(samples))
    angle = 2 * np.pi * rng.random(samples)
    flight = distance / vz
    x = radius * np.cos(angle) + vx * flight
    y = radius * np.sin(angle) + vy * flight
    hit = x**2 + y**2 < detector_radius**2
    # Atoms cross the orifice at a rate proportional to vz.
    weight = vz[hit]
    inverse_speed = np.sum(weight / vz[hit]) / np.sum(weight)
    # Half of the cell gas moves towards the orifice.
    arriving_flux = 0.5 * np.sum(weight) / samples
    arriving_flux *= (source_radius / detector_radius) ** 2
    return inverse_speed, arriving_flux * inverse_speed


# Flux-weighted mean inverse speed, in units of 1/sqrt(2kT/m).
numerator = quad(lambda u: u**2 * np.exp(-u**2), 0, np.inf)[0]
denominator = quad(lambda u: u**3 * np.exp(-u**2), 0, np.inf)[0]
inverse_mean = numerator / denominator
assert abs(inverse_mean * 2 / np.sqrt(np.pi) - 1) < 1e-8

# Mean relative speed of an atom and isotropic electrons, speed ratio 0.3.
test_ratio = 0.3
relative = quad(lambda c: 0.5 * np.sqrt(1 + test_ratio**2
                                        - 2 * test_ratio * c), -1, 1)[0]
assert abs(relative - (1 + test_ratio**2 / 3)) < 1e-10

# On-axis density-to-flux factor for a source of finite half-angle.
def divergence_factor(theta):
    return 2 / (1 + np.cos(theta))


for theta in (0.1, 0.7):
    density_part = quad(np.sin, 0, theta)[0]
    flux_part = quad(lambda t: np.sin(t) * np.cos(t), 0, theta)[0]
    assert abs(density_part / flux_part - divergence_factor(theta)) < 1e-9

# Derived densities and fluxes at one common reading.
data = {}
for name, (mass_u, electrons, atoms, temp, diameter) in beams.items():
    mass = mass_u * const.atomic_mass
    eta = sensitivity(electrons)
    speed = mean_speed(mass, temp)
    flux = bep * speed / (eta * k * T_cal)
    data[name] = dict(mass=mass, eta=eta, speed=speed, flux=flux,
                      density=flux / speed, atomic=atoms * flux,
                      atoms=atoms, temp=temp, diameter=diameter)

# Feed the derived fluxes to the simulated gauge; the reading must return.
half_angle = np.arctan(source_radius / distance)
dilution = (1 - np.cos(half_angle)) / 2
rng = np.random.default_rng(12345)
simulated = {}
worst_reading = 0.0
worst_dilution = 0.0
for name, d in data.items():
    inverse_speed, diluted = simulate_beam(d["mass"], d["temp"], rng)
    simulated[name] = inverse_speed
    reading = d["eta"] * d["flux"] * inverse_speed * k * T_cal
    worst_reading = max(worst_reading, abs(reading / bep - 1))
    worst_dilution = max(worst_dilution, abs(diluted / dilution - 1))
# Tolerances cover sampling noise and the finite width of the gauge.
assert worst_reading < 0.02
assert worst_dilution < 0.04

ga, al, as4, as2 = (data[s] for s in ("Ga", "Al", "As4", "As2"))
factor_eta = as4["eta"] / ga["eta"]
factor_mass = np.sqrt(as4["mass"] / ga["mass"])
factor_temp = np.sqrt(ga["temp"] / as4["temp"])
factor_atoms = ga["atoms"] / as4["atoms"]
ratio = factor_eta * factor_mass * factor_temp * factor_atoms
ratio_simulated = (as4["eta"] * simulated["As4"] / as4["atoms"]
                   / (ga["eta"] * simulated["Ga"] / ga["atoms"]))
assert abs(ratio_simulated / ratio - 1) < 0.02

# Re-emission at T_wall from a disc behind a point gauge. The disc is assumed
# to return the full gauge flux; at 18 cm it would receive only about 0.7 of it,
# so this overestimates the effect.
T_wall = 300.0
disc_radius, disc_gap = 0.01, 0.03
disc_angle = 2 * np.pi * (1 - disc_gap / np.hypot(disc_gap, disc_radius))
reemission = disc_angle / np.pi * np.sqrt(as4["temp"] / T_wall)
# Sum cosine-law emission over the disc, with speeds from quadrature.
geometry = quad(lambda r: 2 * np.pi * r * disc_gap / np.pi
                / (r**2 + disc_gap**2) ** 1.5, 0, disc_radius)[0]
wall_inverse = inverse_mean / np.sqrt(2 * k * T_wall / as4["mass"])
direct_inverse = inverse_mean / np.sqrt(2 * k * as4["temp"] / as4["mass"])
assert abs(geometry * wall_inverse / direct_inverse / reemission - 1) < 1e-7

# Knudsen number: mean free path in the cell over orifice diameter.
knudsen = {}
for name, d in data.items():
    cell_density = d["density"] / dilution
    free_path = 1 / (np.sqrt(2) * np.pi * d["diameter"]**2 * cell_density)
    knudsen[name] = free_path / (2 * source_radius)
assert min(knudsen.values()) > 1

electron_energy = 150.0
electron_speed = np.sqrt(2 * electron_energy * const.e / const.m_e)
speed_ratio = max(d["speed"] for d in data.values()) / electron_speed
lattice = 0.565e-9
site_density = 2 / lattice**2
al_fraction = al["atomic"] / (al["atomic"] + ga["atomic"])
eta_error = 0.30
drift = np.sqrt(1250.0 / 1150.0)

print(f"Common indicated pressure: {bep_torr:.1e} Torr")
print(f"Calibration gas temperature: {T_cal:.0f} K")
for name, d in data.items():
    print(f"{name}: source {d['temp']:.0f} K, mass {beams[name][0]:.2f} u, "
          f"electrons {beams[name][1]}, sensitivity {d['eta']:.3f}")
    print(f"{name}: density {d['density']*1e-6:.3e} cm^-3, "
          f"mean speed {d['speed']:.1f} m/s")
    print(f"{name}: particle flux {d['flux']*1e-4:.3e}, "
          f"atomic flux {d['atomic']*1e-4:.3e} cm^-2 s^-1")
print(f"Ga/As atomic flux ratio, As4 beam, equal readings: {ratio:.3f}")
print(f"  sensitivity factor: {factor_eta:.3f}")
print(f"  mass factor: {factor_mass:.3f}")
print(f"  temperature factor: {factor_temp:.3f}")
print(f"  atoms-per-particle factor: {factor_atoms:.3f}")
print(f"  same ratio from simulated gauge: {ratio_simulated:.3f}")
print(f"Ga/As4 particle flux ratio: {ga['flux']/as4['flux']:.3f}")
print(f"Ga/As atomic flux ratio, As2 beam: {ga['atomic']/as2['atomic']:.3f}")
print(f"As4 reading for equal Ga and As atomic flux: "
      f"{ratio*bep_torr:.3e} Torr")
print(f"Al/Ga atomic flux ratio: {al['atomic']/ga['atomic']:.3f}")
print(f"Al fraction of metal flux at equal readings: {al_fraction:.3f}")
print(f"GaAs(001) Ga site density, a = {lattice*1e9:.3f} nm: "
      f"{site_density*1e-4:.3e} cm^-2")
print(f"Ga-limited growth rate, full sticking: "
      f"{ga['atomic']/site_density:.3f} monolayers/s")
print(f"Ga flux-per-reading change, 1150 to 1250 K: {100*(drift-1):.2f} %")
print(f"Largest simulated reading error: {100*worst_reading:.2f} %")
print(f"Largest simulated dilution error: {100*worst_dilution:.2f} %")
print(f"Orifice radius {source_radius*100:.1f} cm, "
      f"distance {distance*100:.1f} cm")
print(f"Beam divergence correction on the axis: "
      f"{100*(divergence_factor(half_angle)-1):.3f} %")
print(f"Largest atom/electron speed ratio at {electron_energy:.0f} eV: "
      f"{speed_ratio:.2e}")
for name in data:
    print(f"{name}: assumed collision diameter "
          f"{data[name]['diameter']*1e9:.1f} nm, Knudsen {knudsen[name]:.1f}")
print(f"Re-emitting disc: radius {disc_radius*100:.1f} cm, "
      f"gap {disc_gap*100:.1f} cm, {T_wall:.0f} K")
print(f"As4 reading increase if the disc re-emits the full gauge flux (overestimate): {100*reemission:.1f} %")
print(f"Ga/As ratio with that re-emission: {ratio*(1+reemission):.3f}")
print(f"Ga/As ratio for {100*eta_error:.0f} % error in sensitivity ratio: "
      f"{ratio*(1-eta_error):.3f} to {ratio*(1+eta_error):.3f}")
print("checks complete")
```

Printed output:

```
Common indicated pressure: 5.0e-07 Torr
Calibration gas temperature: 300 K
Ga: source 1200 K, mass 69.72 u, electrons 31, sensitivity 1.486
Ga: density 1.083e+10 cm^-3, mean speed 603.7 m/s
Ga: particle flux 6.539e+14, atomic flux 6.539e+14 cm^-2 s^-1
Al: source 1400 K, mass 26.98 u, electrons 13, sensitivity 0.971
Al: density 1.657e+10 cm^-3, mean speed 1048.1 m/s
Al: particle flux 1.736e+15, atomic flux 1.736e+15 cm^-2 s^-1
As4: source 600 K, mass 299.69 u, electrons 132, sensitivity 4.371
As4: density 3.682e+09 cm^-3, mean speed 205.9 m/s
As4: particle flux 7.580e+13, atomic flux 3.032e+14 cm^-2 s^-1
As2: source 1200 K, mass 149.84 u, electrons 66, sensitivity 2.486
As2: density 6.475e+09 cm^-3, mean speed 411.8 m/s
As2: particle flux 2.666e+14, atomic flux 5.332e+14 cm^-2 s^-1
Ga/As atomic flux ratio, As4 beam, equal readings: 2.157
  sensitivity factor: 2.942
  mass factor: 2.073
  temperature factor: 1.414
  atoms-per-particle factor: 0.250
  same ratio from simulated gauge: 2.157
Ga/As4 particle flux ratio: 8.627
Ga/As atomic flux ratio, As2 beam: 1.226
As4 reading for equal Ga and As atomic flux: 1.078e-06 Torr
Al/Ga atomic flux ratio: 2.656
Al fraction of metal flux at equal readings: 0.726
GaAs(001) Ga site density, a = 0.565 nm: 6.265e+14 cm^-2
Ga-limited growth rate, full sticking: 1.044 monolayers/s
Ga flux-per-reading change, 1150 to 1250 K: 4.26 %
Largest simulated reading error: 0.92 %
Largest simulated dilution error: 1.75 %
Orifice radius 1.0 cm, distance 15.0 cm
Beam divergence correction on the axis: 0.111 %
Largest atom/electron speed ratio at 150 eV: 1.44e-04
Ga: assumed collision diameter 0.4 nm, Knudsen 7.2
Al: assumed collision diameter 0.4 nm, Knudsen 4.7
As4: assumed collision diameter 0.7 nm, Knudsen 6.9
As2: assumed collision diameter 0.5 nm, Knudsen 7.7
Re-emitting disc: radius 1.0 cm, gap 3.0 cm, 300 K
As4 reading increase if the disc re-emits the full gauge flux (overestimate): 14.5 %
Ga/As ratio with that re-emission: 2.470
Ga/As ratio for 30 % error in sensitivity ratio: 1.510 to 2.804
checks complete
```
